# Why a falling quartz-microbalance frequency does not rule out dissolution: test program

```python
"""
Result under test: a quartz microbalance frequency can fall while polymer
dissolves, because absorbed developer can outweigh the polymer lost.
For a thin rigid film: shift = -2 f0^2 (change of areal mass) / Zq.

H: initial dry thickness; r: dry thickness dissolved per second;
L = H - r t: remaining dry-equivalent thickness;
q: developer mass / polymer mass in the film; Q: its saturation value;
tau: uptake time; D: developer diffusion coefficient in dry coordinates;
S = q L: absorbed developer mass, expressed as equivalent dry thickness.
Time dependence of the shear waves is exp(i omega t).
Material values are rough typical values, not a fit to one resist.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.special import lambertw

nm = constants.nano
ug_cm2 = constants.micro * constants.gram / constants.centi**2

# Crystal, liquid and film inputs in SI units
f0 = 5.0e6
rho_q, mu_q = 2650.0, 2.95e10
rho_d, eta_d = 1000.0, 1.0e-3
rho_p = 1200.0
G_stiff = 1.0e9 * (1 + 0.05j)
G_soft = 1.0e6 * (1 + 0.5j)
Zq = np.sqrt(rho_q * mu_q)
h_q = np.sqrt(mu_q / rho_q) / (2 * f0)

# Development inputs in nm and seconds
H, r, Q, tau = 100.0, 1.0, 0.4, 8.0
D = 4 * H**2 / (np.pi**2 * tau)


def resonance(L, q, G=G_stiff, eta=eta_d, liquid=True):
    """Frequency from displacement and stress matching, without small-load theory."""
    thickness = L * nm * (1 + q * rho_p / rho_d)
    density = rho_p * L * nm * (1 + q) / thickness

    def determinant(x):
        omega = 2 * np.pi * f0 * x
        kq = omega * np.sqrt(rho_q / mu_q)
        kf = omega * np.sqrt(density / G)
        g = G * kf / (mu_q * kq)
        load = 0.0
        if liquid:
            kappa = np.sqrt(1j * omega * rho_d / eta)
            load = -1j * omega * eta * kappa / (mu_q * kq)
        a, b = kq * h_q, kf * thickness
        matrix = np.array([
            [np.cos(a), -1, 0],
            [-np.sin(a), 0, -g],
            [0, -g*np.sin(b) - load*np.cos(b),
             g*np.cos(b) - load*np.sin(b)]], dtype=complex)
        return np.linalg.det(matrix) / g

    x0, x1 = 1 - 1.0e-4 + 0j, 1 - 1.5e-4 + 1.0e-5j
    y0, y1 = determinant(x0), determinant(x1)
    for _ in range(40):
        if y1 == y0:
            break
        x2 = x1 - y1 * (x1 - x0) / (y1 - y0)
        x0, y0 = x1, y1
        x1, y1 = x2, determinant(x2)
        if abs(x1 - x0) < 1e-14:
            break
    assert abs(x1 - x0) < 1e-11 and abs(x1 - 1) < 0.01
    return f0 * x1.real


def mass_shift(delta_nm):
    """Rigid-film formula; mass given as equivalent dry polymer thickness."""
    return -2 * f0**2 * rho_p * delta_nm * nm / Zq


def fluxes(t, y, rate):
    L, S = y
    q = S / L
    return [-rate, L * (Q - q) / tau - q * rate]


def develop(rate, end):
    def turning(t, y):
        return sum(fluxes(t, y, rate))

    def returning(t, y):
        return y[0] + y[1] - H

    turning.direction = -1
    returning.direction = -1
    return solve_ivp(fluxes, (0, end), [H, 0], args=None,
                     events=[turning, returning], dense_output=True,
                     rtol=1e-10, atol=1e-12, max_step=0.5) if False else \
        solve_ivp(lambda t, y: fluxes(t, y, rate), (0, end), [H, 0],
                  events=[turning, returning], dense_output=True,
                  rtol=1e-10, atol=1e-12, max_step=0.5)


def diffuse(rate, times):
    """Total film mass in dry nm, with a developer gradient and receding surface."""
    n = 400
    s = np.linspace(0, 1, n + 1)
    ds = s[1]

    def change(t, inner):
        full = np.append(inner, Q)
        L = H - rate * t
        out = np.empty(n)
        out[0] = 2 * D * (full[1] - full[0]) / (L * ds)**2
        curve = (full[2:] - 2*full[1:-1] + full[:-2]) / ds**2
        slope = (full[2:] - full[:-2]) / (2 * ds)
        out[1:] = D * curve / L**2 - s[1:-1] * rate * slope / L
        return out

    run = solve_ivp(change, (0, times[-1]), np.zeros(n), method="LSODA",
                    t_eval=times, lband=1, uband=1, rtol=1e-7, atol=1e-10)
    assert run.success
    full = np.vstack([run.y, np.full(len(times), Q)])
    return (H - rate * times) * (1 + trapezoid(full, s, axis=0))


# Integrated fluxes against the closed formula for the frequency minimum
run = develop(r, 45.0)
t_min, t_back = run.t_events[0][0], run.t_events[1][0]
T = H / r
t_formula = T + tau - tau * lambertw(
    (1 + Q) / Q * np.exp(1 + T / tau)).real
assert abs(t_min - t_formula) < 1e-5
L_min, S_min = run.sol(t_min)
L_back, S_back = run.sol(t_back)
q_back = Q * (1 - np.exp(-t_back / tau))
assert abs((1 - L_back / H) - q_back / (1 + q_back)) < 1e-6

# Threshold for an initial fall, tested on both sides
r_threshold = Q * H / tau
for factor, sign in [(0.98, 1), (1.02, -1)]:
    early = develop(factor * r_threshold, 0.01).y[:, -1].sum() - H
    assert sign * early > 0

# Layered-plate resonances against the rigid-mass and liquid formulas
f_start = resonance(H, 0)
q_min = S_min / L_min
shift_min = resonance(L_min, q_min) - f_start
gain_min = L_min + S_min - H
assert shift_min < 0 and L_min < H
assert abs(shift_min / mass_shift(gain_min) - 1) < 0.005
f_air = resonance(H, 0, liquid=False)
shift_liquid = f_start - f_air
liquid_formula = -f0**1.5 * np.sqrt(rho_d * eta_d / np.pi) / Zq
assert abs(shift_liquid / liquid_formula - 1) < 0.01
shift_dry = resonance(L_min, 0, liquid=False) - f_air
assert shift_dry > 0
assert abs(shift_dry / mass_shift(L_min - H) - 1) < 0.005

# A film that loses no polymer but has the same total mass
q_twin = gain_min / H
shift_twin = resonance(H, q_twin) - f_start
assert abs(shift_twin - shift_min) < 0.05

# Late apparent loss rate from the resonance itself
t_late, dt = 40.0, 0.5
late = []
for t in (t_late - dt, t_late + dt):
    L, S = run.sol(t)
    late.append(resonance(L, S / L))
apparent_rate = (late[1] - late[0]) / (2 * dt) / mass_shift(-1.0)
assert abs(apparent_rate / ((1 + Q) * r) - 1) < 0.03

# Diffusion: early uptake, slow filling, and initial fall at a high loss rate
t_early = 0.05
still = diffuse(0.0, np.array([0, t_early, 20.0, 20.0 + tau])) - H
assert abs(still[1] / (2*Q*np.sqrt(D*t_early/np.pi)) - 1) < 0.005
unfilled = Q * H - still[2:]
assert abs(unfilled[1] / unfilled[0] - np.exp(-1)) < 1e-3
r_fast = 2 * r_threshold
fast_diff = diffuse(r_fast, np.array([0, t_early]))[-1] - H
fast_uniform = develop(r_fast, t_early).y[:, -1].sum() - H
assert fast_diff > 0 > fast_uniform
times = np.linspace(0, 40, 801)
total_diff = diffuse(r, times)
peak = int(np.argmax(total_diff))
assert 0 < peak < len(times) - 1 and total_diff[peak] > H

# Effects outside the rigid-film, constant-liquid model
soft_min = resonance(L_min, q_min, G=G_soft) - f_start
soft_only = resonance(H, 0, G=G_soft) - f_start
viscosity_2 = resonance(H, 0, eta=1.02 * eta_d) - f_start
viscosity_10 = resonance(H, 0, eta=1.10 * eta_d) - f_start
trapped_nm = 2.0
trapped = mass_shift(trapped_nm * rho_d / rho_p)
assert soft_min < 0
assert viscosity_10 < viscosity_2 < 0

to_mass = rho_p * nm / ug_cm2
print("INPUTS (rough typical values)")
print(f"crystal frequency: {f0/1e6:.1f} MHz")
print(f"quartz density: {rho_q:.0f} kg/m3; shear modulus: {mu_q/1e9:.1f} GPa")
print(f"polymer density: {rho_p:.0f} kg/m3")
print(f"developer density: {rho_d:.0f} kg/m3; viscosity: {eta_d*1e3:.1f} mPa s")
print(f"initial dry film: {H:.0f} nm; dissolution rate: {r:.1f} nm/s")
print(f"saturation uptake: {Q:.2f} g/g; uptake time: {tau:.1f} s")
print(f"stiff film storage modulus: {G_stiff.real/1e9:.1f} GPa")
print("MASS AND FREQUENCY")
print(f"initial polymer mass: {H*to_mass:.2f} ug/cm2")
print(f"mass per hertz: {1/abs(mass_shift(1/to_mass))*1000:.2f} ng/cm2/Hz")
print(f"threshold dissolution rate for initial fall: {r_threshold:.2f} nm/s")
print("time s | polymer ug/cm2 | developer ug/cm2 | shift Hz")
for t in (2.0, 5.0, t_min, 20.0, t_back, 40.0):
    L, S = run.sol(t)
    shift = resonance(L, S / L) - f_start
    print(f"{t:.2f} | {L*to_mass:.2f} | {S*to_mass:.2f} | {shift+0.0:.1f}")
print("AT THE FREQUENCY MINIMUM")
print(f"time from fluxes: {t_min:.3f} s; from formula: {t_formula:.3f} s")
print(f"dry polymer lost: {H-L_min:.2f} nm = "
      f"{(H-L_min)*nm/constants.angstrom:.1f} angstrom")
print(f"polymer lost: {100*(1-L_min/H):.1f} percent")
print(f"developer uptake ratio: {q_min:.3f} g/g")
print(f"polymer mass lost: {(H-L_min)*to_mass:.2f} ug/cm2")
print(f"net mass gained: {gain_min*to_mass:.2f} ug/cm2")
print(f"shift from polymer loss alone: {mass_shift(L_min-H):+.1f} Hz")
print(f"shift from developer alone: {mass_shift(S_min):+.1f} Hz")
print(f"sum by rigid-mass formula: {mass_shift(gain_min):+.1f} Hz")
print(f"layered-plate shift: {shift_min:+.1f} Hz")
print(f"non-dissolving twin uptake: {q_twin:.3f} g/g")
print(f"non-dissolving twin shift: {shift_twin:+.1f} Hz")
print(f"rinsed and dried shift in air: {shift_dry:+.1f} Hz")
print("RETURN AND LATE DEVELOPMENT")
print(f"polymer lost at return to start: {100*(1-L_back/H):.1f} percent")
print(f"largest loss hidden at or below start: {100*Q/(1+Q):.1f} percent")
print(f"apparent loss rate at {t_late:.0f} s: {apparent_rate:.2f} nm/s")
print("NEGLECTED EFFECTS")
print(f"liquid immersion: {shift_liquid:+.1f} Hz; formula: {liquid_formula:+.1f} Hz")
print(f"soft film storage modulus: {G_soft.real/1e6:.1f} MPa")
print(f"shift at minimum with soft film: {soft_min:+.1f} Hz")
print(f"softening at unchanged mass: {soft_only:+.1f} Hz")
print(f"2 percent viscosity rise: {viscosity_2:+.1f} Hz")
print(f"10 percent viscosity rise: {viscosity_10:+.1f} Hz")
print(f"trapped liquid layer of {trapped_nm:.1f} nm: {trapped:+.1f} Hz")
print(f"diffusion coefficient matched to uptake time: {D:.0f} nm2/s")
print(f"diffusion model minimum, to the nearest time step: {times[peak]:.2f} s")
print(f"diffusion model polymer lost there: {r*times[peak]:.2f} nm")
print(f"diffusion model shift there: {mass_shift(total_diff[peak]-H):+.1f} Hz")
print(f"fast-loss test rate: {r_fast:.1f} nm/s; time: {t_early:.2f} s")
print(f"fast-loss shift, diffusion: {mass_shift(fast_diff):+.1f} Hz")
print(f"fast-loss shift, uniform: {mass_shift(fast_uniform):+.1f} Hz")
print("checks complete")
```

Printed output:

```
INPUTS (rough typical values)
crystal frequency: 5.0 MHz
quartz density: 2650 kg/m3; shear modulus: 29.5 GPa
polymer density: 1200 kg/m3
developer density: 1000 kg/m3; viscosity: 1.0 mPa s
initial dry film: 100 nm; dissolution rate: 1.0 nm/s
saturation uptake: 0.40 g/g; uptake time: 8.0 s
stiff film storage modulus: 1.0 GPa
MASS AND FREQUENCY
initial polymer mass: 12.00 ug/cm2
mass per hertz: 17.68 ng/cm2/Hz
threshold dissolution rate for initial fall: 5.00 nm/s
time s | polymer ug/cm2 | developer ug/cm2 | shift Hz
2.00 | 11.76 | 1.04 | -45.2
5.00 | 11.40 | 2.12 | -85.9
10.02 | 10.80 | 3.08 | -106.4
20.00 | 9.60 | 3.52 | -63.6
27.95 | 8.65 | 3.35 | -0.0
40.00 | 7.20 | 2.86 | 109.6
AT THE FREQUENCY MINIMUM
time from fluxes: 10.020 s; from formula: 10.020 s
dry polymer lost: 10.02 nm = 100.2 angstrom
polymer lost: 10.0 percent
developer uptake ratio: 0.286 g/g
polymer mass lost: 1.20 ug/cm2
net mass gained: 1.88 ug/cm2
shift from polymer loss alone: +68.0 Hz
shift from developer alone: -174.4 Hz
sum by rigid-mass formula: -106.4 Hz
layered-plate shift: -106.4 Hz
non-dissolving twin uptake: 0.157 g/g
non-dissolving twin shift: -106.4 Hz
rinsed and dried shift in air: +68.0 Hz
RETURN AND LATE DEVELOPMENT
polymer lost at return to start: 27.9 percent
largest loss hidden at or below start: 28.6 percent
apparent loss rate at 40 s: 1.38 nm/s
NEGLECTED EFFECTS
liquid immersion: -713.3 Hz; formula: -713.4 Hz
soft film storage modulus: 1.0 MPa
shift at minimum with soft film: -105.3 Hz
softening at unchanged mass: +2.0 Hz
2 percent viscosity rise: -7.1 Hz
10 percent viscosity rise: -34.8 Hz
trapped liquid layer of 2.0 nm: -11.3 Hz
diffusion coefficient matched to uptake time: 507 nm2/s
diffusion model minimum, to the nearest time step: 9.05 s
diffusion model polymer lost there: 9.05 nm
diffusion model shift there: -125.0 Hz
fast-loss test rate: 10.0 nm/s; time: 0.05 s
fast-loss shift, diffusion: -11.4 Hz
fast-loss shift, uniform: +1.7 Hz
checks complete
```
